## Width error across the border of a fogged region

A line written by an electron beam prints wider when electrons scattered over millimetres add energy to the resist around it. This appendix derives the widening near the straight border of a large exposed area whose backscatter has been corrected by dose. Let $x$ be the position measured from the border, positive inside the area and negative outside. Inside, the result is $\sqrt\pi\,\alpha\theta\rho\,[1+\operatorname{erf}(x/\gamma)]$. Outside, where $x$ is negative, the dose correction divides this expression by $1+2\eta\rho$.

### 1. Premises and conventions

**Energy spread.** A point exposure of unit dose deposits the energy density

$$
f(r)=k_\alpha(r)+\eta\,k_\beta(r)+\theta\,k_\gamma(r),\qquad k_\sigma(r)=\frac{1}{\pi\sigma^2}\,e^{-r^2/\sigma^2}.
$$

Each $k_\sigma$ integrates to 1 over the plane. Hence $\eta$ and $\theta$ are the energies of the backscattered and the fogging term, each divided by the energy of the forward term. The ranges satisfy $\alpha\ll\beta\ll\gamma$. Energy density is measured in units of the forward energy density inside a wide area of unit dose.

**Layout.** The half-plane $x>0$ holds a field of pads and lines with area density $\rho$, and the half-plane $x<0$ is empty apart from isolated test lines. Thus $x$ is positive inside the field. The pads, the lines and their spacings are wide compared with $\alpha$ and narrow compared with $\beta$. For backscatter and fog the field therefore acts as a smooth exposure of density $\rho$ times the local dose $D(x)$.

**Test lines.** A test line is long and straight, with nominal width $w\gg\alpha$. The backscatter and the fog are taken as constant across it, and the part of them that the line itself produces is left out.

**Development.** The printed line is the region where the energy density is at least the threshold $\tfrac12$. An isolated line of unit dose then has its edges at their nominal places when fog is absent.

**Correction.** The doses are chosen so that every edge is at its nominal place when forward energy and backscatter are counted and fog is not.

Both wide terms are needed for patterns that are uniform along $y$. Integration of $k_\sigma$ over $y$ gives the one-dimensional kernel

$$
g_\sigma(x)=\int_{-\infty}^{\infty}k_\sigma\!\left(\sqrt{x^2+y^2}\right)dy=\frac{1}{\sqrt\pi\,\sigma}\,e^{-x^2/\sigma^2}. \tag{1}
$$

### 2. Forward energy at a line edge

Let $u$ be the coordinate across a test line that occupies $|u|<w/2$ with dose $D$. Its forward energy density is

$$
D\int_{-w/2}^{w/2}g_\alpha(u-u')\,du'=\frac D2\left[\operatorname{erf}\frac{u+w/2}{\alpha}-\operatorname{erf}\frac{u-w/2}{\alpha}\right].
$$

Near the right edge write $u=w/2+\alpha v$, so that $\alpha v$ is the outward displacement from the nominal edge. The first error function becomes $\operatorname{erf}(w/\alpha+v)$. For $v\ge0$ it differs from 1 by at most $\operatorname{erfc}(w/\alpha)$, which tends to zero under the premise $w\gg\alpha$. The edge profile is then

$$
E_{\rm f}(v)=\frac D2\,(1-\operatorname{erf}v). \tag{2}
$$

At the nominal edge, $v=0$, it equals $D/2$.

### 3. Doses after the backscatter correction

The backscatter at $x$ is

$$
B(x)=\eta\rho\int_0^\infty D(x')\,g_\beta(x-x')\,dx'.
$$

The correction requires $D(x)/2+B(x)=\tfrac12$. With $s=2\eta\rho$ this reads

$$
D(x)=1-s\int_0^\infty D(x')\,g_\beta(x-x')\,dx'. \tag{3}
$$

For $x>0$ it is an integral equation for the doses of the field. For $x<0$ it gives the dose of an isolated test line once the field doses are known.

**Existence and sign.** Assume $s<1$. The kernel is positive and its integral over $x'>0$ is at most 1. The right side of (3) is therefore a contraction, with factor $s$, on the bounded functions on $x>0$. It maps functions with values between 0 and 1 to functions with values between $1-s$ and 1. By the contraction theorem there is one bounded solution, and its values lie between $1-s$ and 1. All doses are positive.

**Dose deep in the field.** Far from the border the integral extends over the whole kernel. A constant dose $D_{\rm p}$ then satisfies $D_{\rm p}=1-sD_{\rm p}$, so

$$
D_{\rm p}=\frac{1}{1+s}=\frac{1}{1+2\eta\rho}. \tag{4}
$$

To find how fast the solution approaches this value, put $e=D-D_{\rm p}$ and $t=x/\beta$. The integral of $g_\beta(x-x')$ over $x'>0$ is $1-\tfrac12\operatorname{erfc}t$. Since $1-D_{\rm p}=sD_{\rm p}$, equation (3) becomes

$$
e(x)=\frac{sD_{\rm p}}2\operatorname{erfc}t-s\int_0^\infty e(x')\,g_\beta(x-x')\,dx'. \tag{5}
$$

Two facts bound $e$. The first concerns the source term. For $t\ge0$,

$$
\operatorname{erfc}t=\frac2{\sqrt\pi}\int_0^\infty e^{-(t+q)^2}dq\le\frac{2}{\sqrt\pi}\,e^{-t^2}\int_0^\infty e^{-q^2}dq=e^{-t^2}.
$$

The derivative of $e^t\operatorname{erfc}t$ is $e^t[\operatorname{erfc}t-(2/\sqrt\pi)e^{-t^2}]$, which is negative by this inequality. The product therefore falls from its value 1 at $t=0$, and

$$
\operatorname{erfc}t\le e^{-t}\qquad(t\ge0). \tag{6}
$$

The second concerns the kernel with an exponential weight:

$$
\int_{-\infty}^{\infty}g_\beta(q)\,e^{q/\beta}\,dq=\frac1{\sqrt\pi}\int_{-\infty}^{\infty}e^{-p^2+p}\,dp=e^{1/4}. \tag{7}
$$

Let $N$ be the least upper bound of $e^{x/\beta}|e(x)|$ on $x>0$. Multiplication of (5) by $e^{x/\beta}$, together with (6) and (7), gives

$$
N\le\frac{sD_{\rm p}}2+s\,e^{1/4}N.
$$

Assume $s\,e^{1/4}<1$. Equation (5) is then also a contraction in this weighted norm. It has a solution with finite $N$, and since that solution is bounded it is the one already found. Hence

$$
|D(x)-D_{\rm p}|\le C D_{\rm p}\,e^{-x/\beta},\qquad C=\frac{s}{2\left(1-s\,e^{1/4}\right)}\qquad(x>0). \tag{8}
$$

**Dose outside the field.** For $x<0$ the field doses in (3) lie between 0 and 1, and the integral of the kernel over the field is $\tfrac12\operatorname{erfc}(|x|/\beta)$. With (6),

$$
0\le1-D(x)\le\frac s2\,e^{-|x|/\beta}\qquad(x<0). \tag{9}
$$

When $|x|/\beta\to\infty$, the dose of a test line thus tends to $D_{\rm p}$ inside the field and to 1 outside it.

### 4. Fog level near the border

The fog at $x$ comes from the same exposed density, now spread by $g_\gamma$:

$$
F(x)=\theta\rho\int_0^\infty D(x')\,g_\gamma(x-x')\,dx'.
$$

Replace $D(x')$ by $D_{\rm p}$ and substitute $p=(x'-x)/\gamma$:

$$
F_0(x)=\frac{\theta\rho D_{\rm p}}{\sqrt\pi}\int_{-x/\gamma}^{\infty}e^{-p^2}dp=\frac{\theta\rho D_{\rm p}}2\left[1+\operatorname{erf}\frac x\gamma\right]. \tag{10}
$$

This level is half its deep value at the border, rises toward $\theta\rho D_{\rm p}$ inside, and falls to zero outside.

The replacement has an error confined by (8). The integral of $|D-D_{\rm p}|$ over the field is at most $CD_{\rm p}\beta$. The largest value of $g_\gamma(x-x')$ for $x'>0$ is $1/(\sqrt\pi\gamma)$ when $x\ge0$, and $e^{-x^2/\gamma^2}/(\sqrt\pi\gamma)$ when $x<0$. Division by $F_0$ gives

$$
\left|\frac{F-F_0}{F_0}\right|\le\frac{2C\beta}{\sqrt\pi\,\gamma}\,m(x),\qquad
m(x)=\begin{cases}1,&x\ge0,\\[2pt] \dfrac{e^{-x^2/\gamma^2}}{\operatorname{erfc}(|x|/\gamma)},&x<0.\end{cases} \tag{11}
$$

For $x\ge0$ the step uses $1+\operatorname{erf}(x/\gamma)\ge1$. At fixed $x/\gamma$ the bound vanishes in proportion to $\beta/\gamma$. The premise $\beta\ll\gamma$ therefore permits $F_0$ in place of $F$.

### 5. From fog level to line width

With fog, the printed edge lies where

$$
\frac D2\,(1-\operatorname{erf}v)+B+F=\frac12.
$$

The correction condition is $D/2+B=\tfrac12$. Subtraction removes the backscatter and the threshold:

$$
\operatorname{erf}v=z,\qquad z=\frac{2F(x)}{D(x)}. \tag{12}
$$

A solution exists for $z<1$. Since $z>0$, the edge moves outward. The left edge moves outward by the same amount, because the background is constant across the line. The width error is therefore

$$
\Delta W=2\alpha v.
$$

For a small shift, expand $\operatorname{erf}v$ to first order in $v$. Its slope at zero is $2/\sqrt\pi$, so $v=\sqrt\pi z/2$ and

$$
\Delta W=\sqrt\pi\,\alpha\,z=\frac{2\sqrt\pi\,\alpha\,F(x)}{D(x)}. \tag{13}
$$

The error of this step follows from $1-q^2\le e^{-q^2}\le1$. Integration from 0 to $v$ and multiplication by $2/\sqrt\pi$ give

$$
\frac{2}{\sqrt\pi}\left(v-\frac{v^3}3\right)\le z\le\frac{2v}{\sqrt\pi}.
$$

The linear formula thus never exceeds the solution of (12), and it falls short by at most the fraction $v^2/3$.

### 6. The width error on both sides

Insert (10) into (13):

$$
\Delta W(x)=\sqrt\pi\,\alpha\theta\rho\,\frac{D_{\rm p}}{D(x)}\left[1+\operatorname{erf}\frac x\gamma\right]. \tag{14}
$$

Inside the field, at $x\gg\beta$, the test line has the same dose as the exposure that fogs it. The ratio of doses is 1, and

$$
\boxed{\;\Delta W_{\rm in}(x)=\sqrt\pi\,\alpha\theta\rho\left[1+\operatorname{erf}\frac x\gamma\right]\;}\qquad(x>0). \tag{15}
$$

Outside, at $|x|\gg\beta$, the isolated line has unit dose while the field that fogs it has dose $D_{\rm p}$. With (4),

$$
\boxed{\;\Delta W_{\rm out}(x)=\frac{\sqrt\pi\,\alpha\theta\rho}{1+2\eta\rho}\left[1+\operatorname{erf}\frac x\gamma\right]\;}\qquad(x<0). \tag{16}
$$

Three consequences follow.

**Deep value.** For $x\gg\gamma$ the width error tends to $2\sqrt\pi\,\alpha\theta\rho$. Far outside it tends to zero. In (15) and (16) the position enters through $x/\gamma$, so the range $\gamma$ sets the distance over which the width changes on either side of the step at the border. It does not enter the total change.

**Step at the border.** The fog level (10) is continuous at $x=0$, but the dose of the test lines changes from 1 to $D_{\rm p}$ within a zone whose width scales with $\beta$. Seen on the scale $\gamma$, the width error therefore has a step. Its height is the difference between (15) and (16) as $x/\gamma\to0$:

$$
\Delta W_{\rm step}=\sqrt\pi\,\alpha\theta\rho\,\frac{2\eta\rho}{1+2\eta\rho}. \tag{17}
$$

An equal fog level shifts an edge further inside the field because the lower dose there gives the forward profile (2) a smaller slope. For $\eta\rho\to0$ the step vanishes and (15) holds on both sides.

**Dose that restores the width.** Let the dose of a single test line be changed to $D'$ while its surroundings keep theirs. Its nominal edge is restored when $D'/2+B+F=\tfrac12$. Subtraction of the correction condition gives $D'=D-2F=D(1-z)$. The required fractional dose reduction is thus $z$, and by (13) it equals $\Delta W/(\sqrt\pi\,\alpha)$.

### 7. Numerical illustration

Consider a model of a silicon wafer exposed at 100 kV, with a large pad area of density $\rho=$ 0.5 and test lines of nominal width $w=$ 100 nm. The scattering parameters are assumed: $\alpha=$ 10 nm, $\beta=$ 30 µm, $\gamma=$ 10 mm, $\eta=$ 0.6 and $\theta=$ 0.04. The widths below are results of this model.

**Doses.** The correction parameter is $s=2\eta\rho=$ 0.600. Then $s\,e^{1/4}=$ 0.770, which is below 1 as (8) requires. The pad area receives the dose $D_{\rm p}=$ 0.625 relative to an isolated line.

**Amplitude.** The common factor in (15) and (16) is

$$
\sqrt\pi\,\alpha\theta\rho=0.354\ \text{nm}.
$$

Inside the pad area it multiplies $1+\operatorname{erf}(x/\gamma)$ directly. Outside it is first divided by $1+s$. This gives the following width errors.

| Position | $x$ (mm) | $\Delta W$ (nm) |
|---|---:|---:|
| outside | −10 | 0.0349 |
| outside | −5 | 0.106 |
| inside | 5 | 0.539 |
| inside | 10 | 0.653 |
| inside | 20 | 0.707 |

The step (17) at the border is 0.133 nm, and the deep value is 0.709 nm. At $x=$ 5 mm inside the pad area, a dose reduction of 3.04 % on a single test line restores its nominal width.

**Error bounds within the model.** By (11), the fog level used for the inside positions is off by at most 0.44 %. For the outside positions the bound is 0.72 % at $x=$ −5 mm and 1.0 % at $x=$ −10 mm. The linear step (13) lowers the largest width in the table by at most 0.042 %.

At 5 mm inside and outside the border, the solution of the threshold equation with both line edges kept agrees with (15) and (16) to within one part in a thousand.